# Initial slip of a reduced model: adsorption in a batch reactor with Pt powder

## Problem

A slow variable $x$ and a fast variable $y$ obey, in the slow time $s$,

$$\frac{dx}{ds}=f(x,y),\qquad \varepsilon\frac{dy}{ds}=g(x,y),\qquad x(0)=x_0,\quad y(0)=y_0,\qquad 0<\varepsilon\ll1 .$$

(a) Find the reduced equation for $x$ and its starting value, both to first order in $\varepsilon$.

(b) Check the result on $\mathrm{A}\rightleftharpoons\mathrm{B}\to\mathrm{C}$ starting from pure A.

(c) Apply it to a gas that adsorbs and reacts on Pt powder in a closed vessel, and give the initial pressure drop.

## Premises and conventions

1. For $x$ in an open interval $I$ and all real $y$, $f$ and $g$ have continuous derivatives up to third order, and $\partial g/\partial y\le-\mu$ with a constant $\mu>0$.
2. For $0\le s\le s_{\max}$ and all sufficiently small $\varepsilon$, $x(s)$ stays in a closed bounded interval $I_0\subset I$ and $y(s)$ stays in a bounded interval. Neither interval depends on $\varepsilon$.

Subscripts $x$ and $y$ on $f$ and $g$ denote partial derivatives. The fast time is $\tau=s/\varepsilon$. The letter $C$ stands for positive constants independent of $\varepsilon$ and $s$; its value may change from line to line. Where $|w|$ is differentiated, the upper right derivative is meant.

By premise 1, $g(x,\cdot)$ falls with a slope of at most $-\mu$, so it has exactly one zero $y=h_0(x)$. The implicit function theorem makes $h_0$ as smooth as $g$. The layer solution $Y$ is defined by freezing $x$ at $x_0$:

$$\frac{dY}{d\tau}=g(x_0,Y),\qquad Y(0)=y_0 .$$

## Part (a): general derivation

### Step 1. The slow curve to first order

Seek a curve $y=h(x)=h_0(x)+\varepsilon h_1(x)$ that the flow follows. Inserting it into the fast equation gives the condition $\varepsilon h'(x)f(x,h)=g(x,h)$. Since $g(x,h_0)=0$, the terms of order $\varepsilon$ are

$$h_0'(x)\,f(x,h_0)=g_y(x,h_0)\,h_1(x)\quad\Longrightarrow\quad h_1=\frac{h_0'\,f(x,h_0)}{g_y(x,h_0)} .$$

With this $h_1$ the condition holds up to a remainder of order $\varepsilon^2$. On the curve, the slow equation has the right-hand side

$$f(x,h)=F_0(x)+\varepsilon F_1(x)+O(\varepsilon^2),\qquad F_0=f(x,h_0),\quad F_1=f_y(x,h_0)\,h_1 .$$

### Step 2. Approach to the slow curve

Let $w=y-h(x)$. Differentiating with respect to $\tau$ and using Step 1,

$$\frac{dw}{d\tau}=\big[g(x,h+w)-g(x,h)\big]-\varepsilon h'\big[f(x,h+w)-f(x,h)\big]+O(\varepsilon^2).$$

By the mean value theorem the first bracket is $w$ times a value of $g_y$, which is at most $-\mu$. The second term is at most $C\varepsilon|w|$, hence at most $\mu|w|/2$ for small $\varepsilon$. Therefore

$$\frac{d|w|}{d\tau}\le-\frac{\mu}{2}|w|+C\varepsilon^2\quad\Longrightarrow\quad |w|\le C\big(e^{-\mu\tau/2}+\varepsilon^2\big).$$

The same argument for $W=Y-h_0(x_0)$, which obeys $dW/d\tau=g(x_0,h_0(x_0)+W)-g(x_0,h_0(x_0))$, gives $|W|\le Ce^{-\mu\tau}$.

### Step 3. The layer solution replaces the true transient

Let $v=w-W$, so that $v(0)=-\varepsilon h_1(x_0)$. Write $\Gamma(x,b;w)=g(x,b+w)-g(x,b)$ and split

$$\Gamma(x,h;w)-\Gamma(x_0,h_0(x_0);W)=\big[\Gamma(x,h;w)-\Gamma(x,h;W)\big]+\big[\Gamma(x,h;W)-\Gamma(x_0,h_0(x_0);W)\big].$$

The first bracket is $v$ times a value of $g_y$. For the second, $f$ is bounded along the solution, so $|x-x_0|\le C\varepsilon\tau$ and $|h(x)-h_0(x_0)|\le C\varepsilon(1+\tau)$. Because $\Gamma$ vanishes at $W=0$, its derivatives with respect to $x$ and $b$ are at most $C|W|$. The second bracket is thus at most $C\varepsilon(1+\tau)e^{-\mu\tau}$. Adding the terms left over from Step 2,

$$\frac{d|v|}{d\tau}\le-\mu|v|+C\varepsilon(1+\tau)e^{-\mu\tau/2}+C\varepsilon^2
\quad\Longrightarrow\quad |v|\le C\big[\varepsilon(1+\tau)e^{-\mu\tau/2}+\varepsilon^2\big].$$

### Step 4. The integrated excess rate

Integrate the slow equation after adding and subtracting $f(x,h(x))$:

$$x(s)=x_0+\int_0^s f(x,h(x))\,ds'+\varepsilon\int_0^{s/\varepsilon}\big[f(x,y)-f(x,h(x))\big]d\tau .$$

The splitting of Step 3, applied to $f$ in place of $g$, shows that the last integrand differs from $f(x_0,Y)-f(x_0,h_0(x_0))$ by at most $C[\varepsilon(1+\tau)e^{-\mu\tau/2}+\varepsilon^2]$. Integrated over $\tau$ up to $s/\varepsilon$ and multiplied by $\varepsilon$, this difference contributes $O(\varepsilon^2)$. Extending the upper limit to infinity changes the result by at most $C\varepsilon e^{-\mu s/\varepsilon}$. With

$$J=\int_0^\infty\big[f(x_0,Y(\tau))-f(x_0,h_0(x_0))\big]d\tau$$

this gives

$$x(s)=x_0+\varepsilon J+\int_0^s\big[F_0(x)+\varepsilon F_1(x)\big]ds'+r(s),\qquad |r(s)|\le C\big(\varepsilon^2+\varepsilon e^{-\mu s/\varepsilon}\big).$$

### Step 5. Comparison with the reduced model

Let $X$ solve

$$\boxed{\;\frac{dX}{ds}=F_0(X)+\varepsilon F_1(X),\qquad X(0)=x_0^*=x_0+\varepsilon\int_0^\infty\big[f(x_0,Y)-f(x_0,h_0(x_0))\big]d\tau\;}$$

Subtract its integrated form from Step 4. If $L$ is a Lipschitz constant of $F_0+\varepsilon F_1$ on a closed bounded interval $I_1\subset I$ that contains $I_0$ in its interior, then

$$|x(s)-X(s)|\le|r(s)|+L\int_0^s|x-X|\,ds' .$$

Grönwall's inequality yields

$$|x-X|\le|r(s)|+Le^{Ls_{\max}}\int_0^s|r|\,ds'\le C\big(\varepsilon^2+\varepsilon e^{-\mu s/\varepsilon}\big),$$

because the integral of $\varepsilon e^{-\mu s/\varepsilon}$ is at most $\varepsilon^2/\mu$. The bound also keeps $X$ inside $I_1$ for small $\varepsilon$. The error is $O(\varepsilon^2)$ as soon as $e^{-\mu s/\varepsilon}\le\varepsilon$, that is, for

$$s\ge\frac{\varepsilon}{\mu}\ln\frac1\varepsilon .$$

**The slip is necessary.** Start the same reduced equation from $x_0^*+\varepsilon\delta$ with a fixed $\delta\neq0$. The difference between the two reduced solutions changes at a relative rate of magnitude at most $L$, so it is at least $\varepsilon|\delta|e^{-Ls}$. An error of order $\varepsilon$ then persists. In particular, starting from $x_0$ loses first-order accuracy whenever $J\ne0$.

## Part (b): check on A ⇌ B → C

Let $k_1$, $k_{-1}$ and $k_2$ be the positive first-order rate constants of A → B, B → A and B → C, with time $s$. For $a=[\mathrm A]/[\mathrm A]_0$ and $b=[\mathrm B]/[\mathrm A]_0$,

$$a'=-k_1a+k_{-1}b,\qquad b'=k_1a-(k_{-1}+k_2)b,\qquad a(0)=1,\; b(0)=0 .$$

Solutions $e^{-\lambda s}$ require $\lambda^2-(k_1+k_{-1}+k_2)\lambda+k_1k_2=0$. The discriminant equals $(k_1-k_2)^2+k_{-1}^2+2k_{-1}(k_1+k_2)>0$, so there are two distinct roots. Both are positive, since their sum and product are positive. Call them $\lambda_{\rm slow}<\lambda_{\rm fast}$.

Write $a=a_{\rm s}e^{-\lambda_{\rm slow}s}+a_{\rm f}e^{-\lambda_{\rm fast}s}$. The conditions $a(0)=1$ and $a'(0)=-k_1$ read

$$a_{\rm s}+a_{\rm f}=1,\qquad \lambda_{\rm slow}a_{\rm s}+\lambda_{\rm fast}a_{\rm f}=k_1
\quad\Longrightarrow\quad a_{\rm s}=\frac{\lambda_{\rm fast}-k_1}{\lambda_{\rm fast}-\lambda_{\rm slow}} .$$

Now let B be short-lived: $k_{-1}=q_-/\varepsilon$, $k_2=q_2/\varepsilon$, $Q=q_-+q_2$, with $k_1$, $q_-$ and $q_2$ fixed. With $y=b/\varepsilon$ and $x=a$, the system takes the standard form with

$$f=-k_1x+q_-y,\qquad g=k_1x-Qy .$$

**From the slip formula.** Here $h_0(1)=k_1/Q$ and $Y=(k_1/Q)(1-e^{-Q\tau})$, so

$$x_0^*=1-\varepsilon\,\frac{q_-k_1}{Q}\int_0^\infty e^{-Q\tau}d\tau=1-\varepsilon\,\frac{k_1q_-}{Q^2}.$$

**From the full solution.** The sum and product of the roots give $\lambda_{\rm slow}=k_1q_2/Q+O(\varepsilon)$ and $\lambda_{\rm fast}=Q/\varepsilon+O(1)$. Hence

$$a_{\rm s}=1-\frac{k_1-\lambda_{\rm slow}}{\lambda_{\rm fast}-\lambda_{\rm slow}}=1-\frac{\varepsilon}{Q}\Big(k_1-\frac{k_1q_2}{Q}\Big)+O(\varepsilon^2)=1-\varepsilon\frac{k_1q_-}{Q^2}+O(\varepsilon^2).$$

The two agree: the corrected starting value is the amplitude of the slow exponential to first order.

## Part (c): adsorption and reaction in a batch reactor

### Model

An ideal gas A is admitted at time $t=0$ to a closed, isothermal, well-mixed vessel of volume $V$ containing Pt powder with initially empty sites. The powder is modelled by $N_{\rm s}$ moles of equivalent sites with Langmuir kinetics: adsorption at the rate $k_{\rm a}p(1-\theta)$, desorption at $k_{\rm d}\theta$ and reaction at $k_{\rm r}\theta$, each per site. Here $p$ is the partial pressure of A and $\theta$ its coverage. Each reacted A releases one gas molecule C, which does not adsorb. The balances are

$$\frac{dp}{dt}=-\frac{N_{\rm s}RT}{V}\big[k_{\rm a}p(1-\theta)-k_{\rm d}\theta\big],\qquad \frac{d\theta}{dt}=k_{\rm a}p(1-\theta)-(k_{\rm d}+k_{\rm r})\theta .$$

With the initial pressure $p_0$, define

$$x=\frac{p}{p_0},\quad \varepsilon=\frac{N_{\rm s}RT}{p_0V},\quad \tau=k_{\rm a}p_0t,\quad s=\varepsilon\tau,\quad \kappa_{\rm d}=\frac{k_{\rm d}}{k_{\rm a}p_0},\quad \kappa_{\rm r}=\frac{k_{\rm r}}{k_{\rm a}p_0},\quad K=\kappa_{\rm d}+\kappa_{\rm r}.$$

So $\varepsilon$ is the ratio of sites to gas molecules admitted. With $y=\theta$ the balances become the standard form with

$$f=-x(1-\theta)+\kappa_{\rm d}\theta,\qquad g=x(1-\theta)-K\theta,\qquad x_0=1,\quad \theta(0)=0 .$$

**Premises hold.** The signs of $f$ at $x=0$ and of $g$ at $\theta=0$ and $\theta=1$ keep $x\ge0$ and $0\le\theta\le1$. The sum $x+\varepsilon\theta$ has the derivative $-\kappa_{\rm r}\theta\le0$, so $x\le1$. On $I=(-K/2,\,2)$, $g_\theta=-(x+K)\le-K/2$, so $\mu=K/2$ serves.

### Reduced equation

Setting $g=0$ gives $h_0=x/(x+K)$, and then $F_0=-\kappa_{\rm r}x/(x+K)$. Step 1 gives

$$h_1=\frac{K}{(x+K)^2}\cdot\frac{-\kappa_{\rm r}x}{x+K}\cdot\frac{1}{-(x+K)}=\frac{K\kappa_{\rm r}x}{(x+K)^4} .$$

Since $f_\theta=x+\kappa_{\rm d}$,

$$\frac{dX}{ds}=-\frac{\kappa_{\rm r}X}{X+K}+\varepsilon\,\frac{K\kappa_{\rm r}X(X+\kappa_{\rm d})}{(X+K)^4}.$$

### Slip

The layer equation $dY/d\tau=1-(1+K)Y$ with $Y(0)=0$ has the solution

$$Y=\frac{1-e^{-(1+K)\tau}}{1+K}.$$

At $x_0=1$ the excess rate is $(1+\kappa_{\rm d})(Y-h_0(1))=-\dfrac{1+\kappa_{\rm d}}{1+K}e^{-(1+K)\tau}$. Integration gives

$$\boxed{\;x_0^*=1-\varepsilon\,\frac{1+\kappa_{\rm d}}{(1+K)^2}\;}$$

**Relation to the uptake.** Filling the sites to $h_0(1)$ takes up the fraction $\varepsilon h_0(1)=\varepsilon/(1+K)$ of the gas. The slip is smaller by

$$\varepsilon\kappa_{\rm r}\int_0^\infty[h_0(1)-Y]\,d\tau=\frac{\varepsilon\kappa_{\rm r}}{(1+K)^2}.$$

This term corrects for the reaction that the reduced model counts at full quasi-steady coverage while the sites are still filling.

### Numerical illustration

Given: $T$ = 500 K, $V$ = 1000 cm³, $p_0$ = 100 Pa. Assumed model parameters: $N_{\rm s}$ = 2 × 10⁻⁶ mol, $k_{\rm a}$ = 0.02 Pa⁻¹ s⁻¹, $k_{\rm d}$ = 0.6 s⁻¹, $k_{\rm r}$ = 0.4 s⁻¹. The results below are therefore those of the model powder.

| Quantity | Value |
|---|---|
| $\varepsilon$ | 0.0831 |
| $\kappa_{\rm d}$ | 0.300 |
| $\kappa_{\rm r}$ | 0.200 |
| $K$ | 0.500 |
| quasi-steady coverage $h_0(1)$ | 0.667 |
| layer decay time $1/[(1+K)k_{\rm a}p_0]$ | 0.333 s |
| corrected start $x_0^*$ | 0.952 |

The reduced model must start at $p_0x_0^*$ = 95.2 Pa, which is 4.80 Pa below the admitted pressure.

The total pressure follows from conservation of A: gas A, gas C and adsorbate together remain constant, so the total pressure is $p_0(1-\varepsilon\theta)$. At $\theta=h_0(1)$ it lies 5.54 Pa below $p_0$. The drop in total pressure and the slip in the partial pressure of A are thus different quantities.

To see the effect on a predicted time, compute when the partial pressure of A reaches $p_0/2$. In the reduced equation the correction is smaller in magnitude than the leading term, because $\varepsilon K(X+\kappa_{\rm d})/(X+K)^3<\varepsilon/K<1$. Hence $X$ falls steadily, and separation of variables gives

$$t_{1/2}=\frac{1}{\varepsilon k_{\rm a}p_0}\int_{1/2}^{x_0^*}\left[\frac{\kappa_{\rm r}X}{X+K}-\varepsilon\frac{K\kappa_{\rm r}X(X+\kappa_{\rm d})}{(X+K)^4}\right]^{-1}dX .$$

The result is $t_{1/2}$ = 23.8 s. This is later than $\ln(1/\varepsilon)/(\mu k_{\rm a}p_0)$ = 4.97 s, the time from which Step 5 gives an error of second order. Starting the same equation from the uncorrected value $x_0=1$ gives 26.1 s, so omitting the slip delays the predicted half-pressure time by **2.22 s**.